\section*{The three-halves law for the uniform reversal barrier near coercivity}

\section{A barrier that falls faster than the margin}

Take a ferroelectric film 10 nm thick, described by a quartic Landau energy, with an opposing field at 95\,\% of the value that would destroy its polarized state. The barrier against uniform reversal is then 1.08\,\% of its zero-field value, although 5\,\% of the field margin remains. At a margin of 20\,\% it is 8.70\,\% of the zero-field value. A fourfold reduction of the margin has cut the barrier by a factor of 8.03, close to $4^{3/2}=8$. The origin of this power, the size of the small excess over 8, and the conditions under which the barrier governs switching are derived below.

Let $P$ be the polarization along one fixed axis, uniform over the region considered, and let $E$ be the field inside the film, held fixed. The free energy per volume, including the work of the source, is
\begin{equation}
f(P)=-\frac a2P^2+\frac b4P^4-EP,\qquad a,b>0 .
\label{eq:f}
\end{equation}
The coefficients are constants at the given temperature. I take $E\ge0$ and start from the state with $P<0$, which the field opposes; the other case follows by reversing both signs.

At $E=0$ the minima are at $\pm P_s$, with $P_s=\sqrt{a/b}$, and the maximum is at $P=0$. The zero-field barrier is
\begin{equation}
\Delta f_0=f(0)-f(-P_s)=\frac{a^2}{2b}-\frac{a^2}{4b}=\frac{a^2}{4b}.
\end{equation}

For $E>0$ the stationary states satisfy
\begin{equation}
E=-aP+bP^3 .
\label{eq:state}
\end{equation}
The slope of the right side, $-a+3bP^2$, is also $f''(P)$. It vanishes at $P=-P_c$, where $P_c=\sqrt{a/(3b)}=P_s/\sqrt3$. As $P$ runs from $-P_s$ to $0$, the right side of (\ref{eq:state}) rises from zero to a maximum at $-P_c$ and falls back to zero. With $a=3bP_c^2$ the maximum is
\begin{equation}
E_c=aP_c-bP_c^3=2bP_c^3=\frac{2a^{3/2}}{3\sqrt{3b}} .
\label{eq:Ec}
\end{equation}
This is the thermodynamic coercive field. For $0<E<E_c$ there are two stationary states with $P<0$: a minimum $P_1<-P_c$, where $f''>0$, and a maximum $P_2>-P_c$, where $f''<0$. The barrier is $\Delta f=f(P_2)-f(P_1)$. The margin is measured by
\begin{equation}
\delta=E_c-E,\qquad \varepsilon=\delta/E_c .
\end{equation}

\section{First derivation: expansion about the merging point}

At $E=E_c$ the minimum and the maximum merge at $-P_c$. Put $P=-P_c+x$ and expand the derivative of (\ref{eq:f}):
\begin{align}
f'&=-a(-P_c+x)+b(-P_c+x)^3-E\nonumber\\
&=(aP_c-bP_c^3-E)+(-a+3bP_c^2)x-3bP_cx^2+bx^3\nonumber\\
&=\delta-3bP_cx^2+bx^3 .
\label{eq:local}
\end{align}
The linear term is absent because $f''$ vanishes at $-P_c$. Without the cubic term the zeros are $x=\pm x_0$, with
\begin{equation}
x_0=\sqrt{\frac{\delta}{3bP_c}}=P_c\sqrt{\frac{2\varepsilon}{3}},
\label{eq:x0}
\end{equation}
where the second form uses $\delta=2bP_c^3\varepsilon$. The barrier is the integral of $f'$ from the minimum to the maximum. To leading order,
\begin{equation}
\Delta f\simeq\int_{-x_0}^{x_0}\delta\left(1-\frac{x^2}{x_0^2}\right)dx
=\delta\left(2x_0-\frac{2x_0}{3}\right)=\frac43\,\delta x_0 .
\end{equation}
Since $3bP_c=3b\sqrt{a/(3b)}=\sqrt{3ab}$, this becomes
\begin{equation}
\boxed{\;\Delta f\simeq\frac43\,(3ab)^{-1/4}\,(E_c-E)^{3/2}\;}
\label{eq:law}
\end{equation}
The exponent has two parts. The restoring force that must be overcome, $f'$, is at most of order $\delta$, which gives one power. The distance over which it acts, $2x_0$, gives the other half power.

For the dimensionless form, insert $\delta=2bP_c^3\varepsilon$ and (\ref{eq:x0}), and use $\Delta f_0=(3bP_c^2)^2/(4b)=\tfrac94bP_c^4$:
\begin{equation}
\frac{\Delta f}{\Delta f_0}\simeq
\frac{\tfrac83\sqrt{2/3}\;bP_c^4\,\varepsilon^{3/2}}{\tfrac94\,bP_c^4}
=\frac{32}{27}\sqrt{\frac23}\;\varepsilon^{3/2}\approx0.968\,\varepsilon^{3/2}.
\label{eq:reduced}
\end{equation}

The neglected cubic term seems at first to spoil the accuracy. With $s=x/x_0$, equation (\ref{eq:local}) reads
\begin{equation}
f'=\delta\,(1-s^2+\lambda s^3),\qquad
\lambda=\frac{x_0}{3P_c}=\frac13\sqrt{\frac{2\varepsilon}{3}},
\end{equation}
and $\lambda=0.061$ at $\varepsilon=0.05$. Write $\Delta f=\delta x_0B(\lambda)$, where $B$ is the integral of the bracket between its zeros $s_-$ and $s_+$ near $-1$ and $+1$. Inserting $s=\pm1+\sigma$ gives $\mp2\sigma\pm\lambda=0$ to first order, so both zeros shift by $\sigma=\lambda/2$ in the same direction. When $B$ is differentiated, the moving ends contribute nothing, because the integrand vanishes there:
\begin{equation}
\frac{dB}{d\lambda}=\int_{s_-}^{s_+}s^3\,ds=\frac{s_+^4-s_-^4}{4}
\simeq\frac{(1+2\lambda)-(1-2\lambda)}{4}=\lambda .
\end{equation}
Hence $B=\tfrac43+\tfrac12\lambda^2+\dots$. Replacing $\lambda$ by $-\lambda$ and $s$ by $-s$ leaves $B$ unchanged, so the next term is of order $\lambda^4$. With $\lambda^2=2\varepsilon/27$,
\begin{equation}
\Delta f=\frac43\delta x_0\left(1+\frac38\lambda^2+\dots\right)
=\frac43\delta x_0\left[1+\frac{\varepsilon}{36}+O(\varepsilon^2)\right].
\label{eq:corr}
\end{equation}
The cubic term shifts both stationary states in the same direction, by the same amount to first order, and hardly changes the energy between them.

\section{Second derivation: the three roots}

The same barrier can be found without expansion. Substitute $P=(2P_s/\sqrt3)\cos\theta$ in (\ref{eq:state}) and use $a=bP_s^2$:
\begin{equation}
E=\frac{2bP_s^3}{3\sqrt3}\left(4\cos^3\theta-3\cos\theta\right)=E_c\cos3\theta ,
\end{equation}
because $E_c=2bP_c^3=2bP_s^3/(3\sqrt3)$. Define
\begin{equation}
u=\tfrac13\arccos(1-\varepsilon),\qquad 0<u\le\frac{\pi}{6},
\end{equation}
where $u=\pi/6$ is zero field. The solutions are $\theta=u$ and $\theta=u\pm2\pi/3$. In increasing order,
\begin{equation}
P_{1,2}=\frac{2P_s}{\sqrt3}\cos\left(u\pm\frac{2\pi}{3}\right),\qquad
P_3=\frac{2P_s}{\sqrt3}\cos u ,
\end{equation}
with the upper sign for $P_1$. The distance from minimum to maximum is
\begin{equation}
w=P_2-P_1=\frac{2P_s}{\sqrt3}\;2\sin u\,\sin\frac{2\pi}{3}=2P_s\sin u .
\end{equation}

Factor the derivative as $f'=b(P-P_1)(P_2-P)(P_3-P)$ and put $t=P-P_1$. Then
\begin{align}
\Delta f&=b\int_0^w t(w-t)(P_3-P_1-t)\,dt\nonumber\\
&=b\left[\frac{w^3}{6}(P_3-P_1)-\frac{w^4}{12}\right]
=\frac{bw^3}{6}\left(P_3-\frac{P_1+P_2}{2}\right).
\end{align}
Equation (\ref{eq:state}) has no quadratic term, so the roots sum to zero and the last bracket equals $\tfrac32P_3$. Therefore
\begin{equation}
\Delta f=\frac b4P_3w^3=\frac{4}{\sqrt3}\,bP_s^4\cos u\sin^3u
=\frac{16}{\sqrt3}\,\Delta f_0\cos u\sin^3u ,
\label{eq:exact}
\end{equation}
using $\Delta f_0=bP_s^4/4$. This holds for the quartic energy at every field from zero to $E_c$. At zero field, $\cos u=\sqrt3/2$ and $\sin u=1/2$ give back $\Delta f_0$.

Near $E_c$ the angle $u$ is small. The relation $\varepsilon=1-\cos3u$ gives $\varepsilon=\tfrac92u^2(1-\tfrac34u^2+\dots)$, so
\begin{equation}
u^2=\frac{2\varepsilon}{9}\left(1+\frac{\varepsilon}{6}+\dots\right),\qquad
u^3=\left(\frac{2\varepsilon}{9}\right)^{3/2}\left(1+\frac{\varepsilon}{4}+\dots\right).
\end{equation}
Moreover $\cos u\sin^3u=u^3(1-\tfrac12u^2)(1-\tfrac12u^2)+\dots=u^3(1-\tfrac29\varepsilon+\dots)$. Hence
\begin{equation}
\frac{\Delta f}{\Delta f_0}=\frac{16}{\sqrt3}\,\frac{2\sqrt2}{27}\,\varepsilon^{3/2}
\left[1+\left(\frac14-\frac29\right)\varepsilon+\dots\right].
\end{equation}
The prefactor equals that of (\ref{eq:reduced}), and $\tfrac14-\tfrac29=\tfrac1{36}$ agrees with (\ref{eq:corr}).

The closed form also shows how far the leading law can err. Let $q=\sin^2(u/2)$. Then $\cos u=1-2q$, $\sin^2u=4q(1-q)$ and $\varepsilon=2\sin^2(3u/2)=2q(3-4q)^2$. The ratio $R$ of the exact barrier to the leading law is
\begin{equation}
R=\frac{27(1-2q)(1-q)^{3/2}}{(3-4q)^3},
\end{equation}
with logarithmic derivative
\begin{align}
\frac{d\ln R}{dq}&=-\frac{2}{1-2q}-\frac{3}{2(1-q)}+\frac{12}{3-4q}\nonumber\\
&=\frac{(1-4q)(3-2q)}{2(1-2q)(1-q)(3-4q)} .
\end{align}
From $E_c$ down to zero field, $q$ runs from $0$ to $\sin^2(\pi/12)\approx0.067$, where every factor is positive. Thus $R$ rises steadily from 1 to its zero-field value 1.033. In this model the exact barrier exceeds the leading law by at most 3.4\,\% of the latter.

\section{What each derivation assumes}

Both derivations assume a uniform scalar polarization, a fixed internal field and constant coefficients. They differ in what they need from the energy.

The first uses the neighbourhood of one point. For any smooth energy $f_0(P)-EP$ whose minimum and maximum merge where $f_0''=0$ and $f_0'''<0$, the derivative is $\delta-\tfrac12|f_0'''|x^2$ to leading order. Then $x_0=\sqrt{2\delta/|f_0'''|}$ and
\begin{equation}
\Delta f\simeq\frac{4\sqrt2}{3}\,\frac{\delta^{3/2}}{\sqrt{|f_0'''|}} .
\end{equation}
For the quartic energy $|f_0'''|=6bP_c$, which restores (\ref{eq:law}). A sixth-order term in the energy changes $E_c$ and the prefactor but leaves the exponent, as long as $f_0'''$ stays nonzero at the merging point. If $f_0'''$ vanishes there, the argument fails.

The second derivation needs a quartic energy, since it relies on the three roots of a cubic equation. A quadratic term in that equation could be removed by shifting $P$. In return it gives the barrier at all margins and a bound on the error. The bound belongs to the quartic model and does not carry over to other energies.

\section{Numbers for a thin film}

The example has $P_s=20\ \mu\mathrm{C/cm^2}$ and $E_c=2$ MV/cm. From $E_c=2aP_s/(3\sqrt3)$,
\begin{equation}
a=\frac{3\sqrt3}{2}\,\frac{2\times10^8}{0.20}=2.60\times10^9\ \mathrm{m/F},
\end{equation}
and $b=a/P_s^2=6.50\times10^{10}\ \mathrm{m^5/(C^2F)}$. These give $(3ab)^{1/4}=1.50\times10^5$ in SI units. At a 5\,\% margin $\delta=0.1$ MV/cm $=10^7$ V/m, so
\begin{equation}
\Delta f\simeq\frac43\,\frac{(10^7)^{3/2}}{1.50\times10^5}
=2.81\times10^5\ \mathrm{J/m^3}=1.754\times10^{-3}\ \mathrm{eV/nm^3}.
\end{equation}
A direct search for the minimum and maximum of $f$ gives $1.757\times10^{-3}\ \mathrm{eV/nm^3}$. The excess of 0.14\,\% over the law is the predicted $\varepsilon/36$. A region of $10\times10\times10\ \mathrm{nm^3}$ has a uniform barrier of 1.76 eV.

The stationary polarizations show the common shift. The symmetric estimate $-P_c\pm x_0$ gives $-13.66$ and $-9.44\ \mu\mathrm{C/cm^2}$; the computed values are $-13.60$ and $-9.37$. Both lie higher by about $x_0\lambda/2=0.06\ \mu\mathrm{C/cm^2}$.

The excess in the opening comparison has the same source: $(1+0.20/36)/(1+0.05/36)=1.004$, and $8\times1.004=8.03$.

\section{When the uniform barrier does not decide}

Let nonuniform states cost an energy density $\tfrac g2|\nabla P|^2$, with in-plane gradients. At the uniform saddle, a modulation $\cos(\pi y/L)$ across a region of width $L$ with free edges has stiffness $g(\pi/L)^2-|f''(P_2)|$. It is a second unstable direction when
\begin{equation}
L>L_c=\pi\sqrt{\frac{g}{|f''(P_2)|}},\qquad
|f''(P_2)|\simeq6bP_cx_0=2(3ab)^{1/4}\delta^{1/2}.
\end{equation}
With the rough value $g=5\times10^{-10}\ \mathrm{m^3/F}$, the exact curvature gives $L_c=2.4$ nm at the 5\,\% margin; the leading form gives 2.3 nm. The 10 nm region is wider, so its uniform saddle is not a simple pass between the two states.

A competing route is a cylindrical nucleus through the film thickness $h$. Near $E_c$ its polarization varies by an amount of order $x_0$ over a length $\ell=\sqrt{g/|f''(P_2)|}$. The gradient energy density is of order $gx_0^2/\ell^2=|f''|x_0^2\simeq2\delta x_0$, the same order as the uniform barrier density. The nucleus energy thus scales as
\begin{equation}
h\,\ell^2\,\delta x_0\propto\delta^{-1/2}\,\delta^{3/2}=\delta .
\end{equation}
Solving the radial equation at margins of $10^{-5}$ and $4\times10^{-5}$ gives an exponent of 1.001. In a wide film this route obeys, close to $E_c$, a linear law instead of the three-halves law.

At the 5\,\% margin the nucleus has a half-height radius of 1.2 nm and a barrier of 0.47 eV, against 1.76 eV for uniform reversal of the region. At 300 K these are 18 and 68 times $kT$. With an assumed attempt time of 1 ps and waiting time $\tau_0e^{\mathrm{barrier}/kT}$, they correspond to about $10^{-4}$ s and $3\times10^{17}$ s. The second figure is therefore no estimate of retention. The first is only indicative, since the nucleus barrier is proportional to the rough value of $g$ and the nucleus is only a few lattice cells wide. It also holds only for a nucleus away from edges. By reflection symmetry, half a nucleus suffices at a straight free edge and a quarter at a right-angled corner, with barriers of about 0.23 and 0.12 eV. A 10 nm region with free edges would thus switch sooner still.

The cylinder is assumed uniform along the thickness, although it is much narrower than the film is thick. If the field stayed strictly fixed and the same $g$ acted along the thickness, the modulation $\cos(\pi z/h)$ would be a second unstable direction of the cylinder at the 5\,\% margin, and a half-sphere at an electrode would cost only about 0.11 eV. A nucleus that ends inside the film carries bound charge, however, and its electrostatic energy opposes this route. Including that energy, the cylinder is stable against this modulation for an in-plane relative permittivity of 1 or 10, but not for 25, where a tapered nucleus of about 0.4 eV lies slightly lower. The 0.47 eV is therefore an upper value for the interior nucleus.

Since $L_c\propto\delta^{-1/4}$, it reaches 10 nm at a margin between 0.01 and 0.02\,\%. The uniform barrier of this region has already fallen to $kT$ at 0.30\,\%. For these parameters, the second unstable mode thus disappears only where the barrier no longer confines the state.

\section{The model beside real gate-stack films}

The thickness and polarization are in the rough range of ferroelectric hafnium zirconium oxide. Its measured coercive field is roughly 1 MV/cm, so a real film would normally have switched well before the 1.9 MV/cm of the example. The 2 MV/cm used here is an assumed thermodynamic value. Nuclei that do not span the thickness are not evaluated at this field. With the assumed $g$, the through-thickness nucleus does not account for the gap: at 1 MV/cm even a corner nucleus costs about 1.8 eV in this model, nearly 70 times $kT$ at 300 K. This conclusion is sensitive to $g$, to which the barrier is proportional: with $g=2\times10^{-10}\ \mathrm{m^3/F}$ the corner barrier would be about 0.71 eV and the waiting time, estimated as above, about 1 s. Real films are polycrystalline and contain defects, which are left out and may lower the nucleation barrier further. Already in the ideal film at the 5\,\% margin, and with the assumed $g$, giving up uniformity lowers the barrier from 1.76 eV to 0.47 eV or less.

Temperature matters as well. If $a\propto T_C-T$ with a rough $T_C=700$ K and $b$ is fixed, then $E_c\propto(T_C-T)^{3/2}$. At constant applied field the margin disappears after heating by
\begin{equation}
\Delta T=400\ \mathrm K\,\left(1-0.95^{2/3}\right)\approx13\ \mathrm K .
\end{equation}

The fixed internal field presupposes metal electrodes that compensate the polarization completely; the finite screening length of a real metal acts like a thin dielectric layer. Insert a dielectric of thickness $d$ and relative permittivity $\epsilon_i$, without free charge at the interface. The voltage is $V=Eh+E_id$, and continuity of the displacement gives $\epsilon_0E+P=\epsilon_0\epsilon_iE_i$. Eliminating $E_i$,
\begin{equation}
E=\frac{V}{h+d/\epsilon_i}-kP,\qquad k=\frac{d}{\epsilon_0(\epsilon_ih+d)} .
\end{equation}
At fixed voltage $a$ is replaced by $a-k$. Since $E_c\propto a^{3/2}$, the 5\,\% margin is gone once $k\approx0.034\,a$, which takes only $d/\epsilon_i\approx0.008$ nm. For 1 nm of SiO$_2$ with $\epsilon_i=3.9$, $k=1.09\,a$: the quadratic coefficient changes sign, uniform bistability is lost, and there is no barrier to which the law could apply. Charge trapped at the interface can compensate part of $P$ and weaken this effect.

The applied 1.9 MV/cm is 0.48 of an assumed breakdown field of 4 MV/cm. For an assumed 2 eV tunnel barrier and a mass of $0.2\,m_e$, the semiclassical transmission is about $10^{-19.5}$, so direct tunnelling is strongly suppressed; leakage through defects is not covered by that estimate. The numerical output below lists the values used.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (round or rough assumed values)
Ps = 20.0 uC/cm2; Ec = 2.00 MV/cm
thickness = 10.0 nm; width = 10.0 nm
field margin = 5.0 %; temperature = 300 K
gradient coefficient g = 5.0e-10 m^3/F
Curie temperature = 700 K; attempt time = 1e-12 s
UNIFORM REVERSAL
a = 2.5981e+09 m/F; b = 6.4952e+10 m^5/(C^2 F)
applied field = 1.900 MV/cm
remaining field = 0.100 MV/cm
film voltage = 1.900 V
P at metastable minimum = -13.595 uC/cm2
P at saddle = -9.369 uC/cm2
zero-field barrier density = 0.16216 eV/nm^3
barrier density, direct = 1.7569e-03 eV/nm^3
barrier density, 3/2 law = 1.7544e-03 eV/nm^3
region volume = 1000 nm^3
region barrier, direct = 1.7569 eV
region barrier, 3/2 law = 1.7544 eV
reduced prefactor = 0.96770
first correction coefficient = 0.027778
exact/leading at zero field = 1.03338
margin | barrier/zero-field barrier | 3/2 law | local exponent
0.200 | 8.704994e-02 | 8.655369e-02 | 1.505886
0.100 | 3.068768e-02 | 3.060135e-02 | 1.502858
0.050 | 1.083435e-02 | 1.081921e-02 | 1.501409
0.010 | 9.679689e-04 | 9.676997e-04 | 1.500279
0.001 | 3.060220e-05 | 3.060135e-05 | 1.500028
NEGLECTED EFFECTS
kT = 0.02585 eV; region barrier/kT = 67.96
uniform-path waiting time = 3.3e+17 s
margin where region barrier = kT: 0.301 %
width for second unstable mode = 2.358 nm
nucleus half-height radius = 1.194 nm
nucleus barrier = 0.4697 eV
nucleus barrier/kT = 18.17
nucleus waiting time = 7.8e-05 s
nucleus barrier exponent near Ec = 1.0008
heating that removes the margin = 13.45 K
SiO2 interlayer: thickness = 1.0 nm, relative permittivity = 3.9
interlayer depolarizing coefficient/a = 1.087
assumed breakdown field = 4.0 MV/cm
applied/breakdown field = 0.475
tunnel barrier = 2.0 eV; mass = 0.2 m_e
log10 of tunnel transmission = -19.5
\end{verbatim}
